# Ballistic lower bound on the contact resistivity of a degenerate semiconductor: a program that tests the result

```python
"""
Ballistic lower bound on contact resistivity, one isotropic spin-degenerate valley, T = 0:
    rho_b = (h / 2 e^2) * 4 pi / kF^2,   kF = (3 pi^2 n)^(1/3)
n: electron density, kF: Fermi wavenumber, h: Planck constant, e: elementary charge.
rho_b is the reservoir-to-reservoir voltage drop divided by current density when every
incident mode is transmitted. The program tests it by counting states and by
differentiating the one-way current, finds the part of it that belongs to one contact
on a diffusive layer, and sizes effects that the bound neglects.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expn, expit

e, h, hbar, m0 = sc.e, sc.h, sc.hbar, sc.m_e
pi = np.pi
TO_OHM_CM2 = 1e4                      # ohm m^2 -> ohm cm^2


def gauss01(count):
    """Gauss-Legendre nodes and weights on (0, 1)."""
    x, w = np.polynomial.legendre.leggauss(count)
    return (x + 1) / 2, w / 2


def fermi_wavenumber(n):
    return (3 * pi**2 * n) ** (1 / 3)


def bound(n):
    """Derived formula, ohm m^2, for n in m^-3."""
    return h / (2 * e**2) * 4 * pi / fermi_wavenumber(n) ** 2


# Inputs: round values, rough regime of heavily doped wide-gap contact layers
density = 1e26                        # m^-3
mass = 0.2                            # effective mass / m0
permittivity = 9.0                    # relative
mobility = 100e-4                     # m^2/Vs
metal_fermi_eV = 5.0                  # model metal, free-electron mass
temperature = 300.0                   # K
alpha_eV = 0.2                        # non-parabolicity, 1/eV
mass_ratio = 1.1                      # longitudinal / transverse mass
kF = fermi_wavenumber(density)
rho_b = bound(density)
EF_eV = (hbar * kF) ** 2 / (2 * mass * m0) / e

# ---- Test 1: explicit state counting in a periodic box, no formula for kF used
box = 200e-9
reach = 50
i2 = np.arange(-reach, reach + 1) ** 2
plane = i2[:, None] + i2[None, :]
cube = (plane[:, :, None] + i2[None, None, :]).ravel()
pairs = int(round(density * box**3 / 2))          # two spins per orbital
fermi_square = np.partition(cube, pairs - 1)[pairs - 1]
assert fermi_square < reach**2                    # the Fermi sphere fits in the grid
modes_counted = int(np.sum(plane <= fermi_square))
rho_counted = h / (2 * e**2) * box**2 / modes_counted
# finite box: the count fluctuates at its circular edge by well under 1 %
assert abs(rho_counted / rho_b - 1) < 0.01

# ---- Test 2: derivative of the one-way current for general band shapes
# gamma(E) = E (1 + alpha E) = hbar^2/2 (k_perp^2/m_t + k_z^2/m_l), current along z
cosine, wc = gauss01(40)
radial, wr = gauss01(40)


def band_shape(m_t, m_l):
    return hbar**2 / (2 * m0) * ((1 - cosine**2) / m_t + cosine**2 / m_l)


def surface_radius(mu_eV, m_t, m_l, alpha):
    gamma = mu_eV * (1 + alpha * mu_eV) * e
    return np.sqrt(gamma / band_shape(m_t, m_l))


def electron_density(mu_eV, m_t, m_l, alpha):
    kmax = surface_radius(mu_eV, m_t, m_l, alpha)
    return 2 / (2 * pi) ** 3 * 4 * pi * np.sum(wc * kmax**3 / 3)


def one_way_flux(mu_eV, m_t, m_l, alpha):
    kmax = surface_radius(mu_eV, m_t, m_l, alpha)
    k = kmax[:, None] * radial[None, :]
    gamma = band_shape(m_t, m_l)[:, None] * k**2
    vz = hbar * k * cosine[:, None] / (m_l * m0 * np.sqrt(1 + 4 * alpha * gamma / e))
    inner = kmax * np.sum(wr * k**2 * vz, axis=1)
    return 2 / (2 * pi) ** 3 * 2 * pi * np.sum(wc * inner)


def rho_from_flux(n, m_t, m_l, alpha):
    mu = brentq(lambda u: electron_density(u, m_t, m_l, alpha) / n - 1, 1e-4, 10)
    step = 1e-3 * mu
    slope = (one_way_flux(mu + step, m_t, m_l, alpha)
             - one_way_flux(mu - step, m_t, m_l, alpha)) / (2 * step * e)
    return 1 / (e**2 * slope), mu


rho_flux, mu_flux = rho_from_flux(density, mass, mass, 0.0)
rho_heavy, _ = rho_from_flux(density, 1.0, 1.0, 0.0)
rho_kane, mu_kane = rho_from_flux(density, mass, mass, alpha_eV)
rho_aniso, _ = rho_from_flux(density, mass, mass * mass_ratio, 0.0)
rho_dilute, _ = rho_from_flux(density / 10, mass, mass, 0.0)
assert abs(mu_flux / EF_eV - 1) < 1e-6
for value in (rho_flux, rho_heavy, rho_kane):     # mass and band curvature drop out
    assert abs(value / rho_b - 1) < 1e-5
assert abs(rho_dilute / bound(density / 10) - 1) < 1e-5
# quadrature and differencing errors are far below 1e-4 for this mild anisotropy
assert abs(rho_aniso / rho_b / mass_ratio ** (1 / 3) - 1) < 1e-4


# ---- Test 3: scattering slab between perfect contacts, lengths in mean free paths
def slab_transmission(length, cells_per_path=50):
    count = int(length * cells_per_path)
    edge = np.linspace(0, length, count + 1)
    mid = (edge[1:] + edge[:-1]) / 2
    offset = edge[None, :] - mid[:, None]
    primitive = np.sign(offset) * (1 - expn(2, np.abs(offset)))
    kernel = np.diff(primitive, axis=1) / 2
    occupation = np.linalg.solve(np.eye(count) - kernel, expn(2, mid) / 2)
    forward = 2 * (expn(3, length) + occupation @ np.diff(expn(3, length - edge)))
    backward = 2 * occupation @ (-np.diff(expn(3, edge)))
    return forward, backward


t_short, r_short = slab_transmission(6)
t_long, r_long = slab_transmission(12)
# cell size 0.02 limits particle conservation to roughly 1e-4
assert abs(t_short + r_short - 1) < 1e-3 and abs(t_long + r_long - 1) < 1e-3
bulk_slope = (1 / t_long - 1 / t_short) / 6
contact_share = (1 / t_long - 12 * bulk_slope) / 2
x, w = gauss01(20)
angle = x * pi / 2
extrapolation = 6 / pi**2 + 0.5 * np.sum(
    w * (3 / angle**2 - 1 / (1 - angle / np.tan(angle))))
assert abs(bulk_slope - 0.75) < 1e-3
assert abs(contact_share - 0.75 * extrapolation) < 3e-3
free_path = hbar * kF * mobility / e
bulk_per_path = free_path / (density * e * mobility)
assert abs(bulk_per_path / rho_b - bulk_slope) < 1e-3

# ---- Finite temperature at fixed density, parabolic band
kT_eV = sc.k * temperature / e
ratio = EF_eV / kT_eV


def half_integral(eta):
    return quad(lambda s: np.sqrt(s) * expit(eta - s), 0, eta + 45,
                points=[eta], limit=200, epsabs=1e-11, epsrel=1e-11)[0]


eta = brentq(lambda u: half_integral(u) / (2 / 3 * ratio**1.5) - 1,
             0.8 * ratio, 1.1 * ratio)
mean_energy_of_modes = quad(lambda s: s * expit(eta - s) * expit(s - eta), 0,
                            eta + 45, points=[eta], limit=200)[0]
thermal_factor = ratio / mean_energy_of_modes
expansion = pi**2 / 12 / ratio**2
# next order of the expansion is smaller by about 1/ratio^2
assert abs((thermal_factor - 1) / expansion - 1) < 0.05

# ---- Interface transmission: velocity mismatch and depletion barrier (nm, eV)
H = hbar**2 / m0 / e * 1e18           # hbar^2/m0 in eV nm^2
kF_nm = kF * 1e-9


def depletion_width(bend_eV):
    return np.sqrt(2 * permittivity * sc.epsilon_0 * bend_eV / (e * density)) * 1e9


def transmission(cos_angle, bend_eV, width, slices=600):
    """Probability from semiconductor (x > 0) into metal (x < 0), k_parallel kept."""
    kz = kF_nm * cos_angle
    k_metal = np.sqrt(2 * metal_fermi_eV / H - (kF_nm**2 - kz**2))
    psi = np.ones_like(kz, dtype=complex)
    phi = -1j * k_metal               # psi' / relative mass, metal mass = 1
    d = width / slices
    for j in range(slices):
        potential = bend_eV * (1 - (j + 0.5) / slices) ** 2
        q = np.sqrt(kz**2 - 2 * mass * potential / H + 0j)
        c, s = np.cos(q * d), np.sin(q * d)
        psi, phi = psi * c + phi * mass * s / q, phi * c - psi * q * s / mass
    incoming = (psi + 1j * phi * mass / kz) / 2
    return k_metal / (kz / mass * np.abs(incoming) ** 2)


def mean_transmission(bend_eV, width):
    t = transmission(cosine, bend_eV, width)
    assert np.all(t <= 1 + 1e-9) and np.all(t > 0)
    return np.sum(wc * 2 * cosine * t)


barriers = (0.5, 1.0)                 # eV above the Fermi level
bends = [b + EF_eV for b in barriers]
widths = [depletion_width(b) for b in bends]
mean_flat = mean_transmission(0.0, 3.0)
mean_barrier = [mean_transmission(b, wd) for b, wd in zip(bends, widths)]
normal = np.array([1.0])
t_flat = transmission(normal, 0.0, 3.0)[0]
t_normal = transmission(normal, bends[0], widths[0])[0]
v_semi, v_metal = kF_nm / mass, np.sqrt(2 * metal_fermi_eV / H)
assert abs(t_flat / (4 * v_semi * v_metal / (v_semi + v_metal) ** 2) - 1) < 1e-8


def wave_equation(position, y):
    potential = bends[0] * (1 - position / widths[0]) ** 2
    return [mass * y[1], -(kF_nm**2 - 2 * mass * potential / H) * y[0] / mass]


wave = solve_ivp(wave_equation, (0, widths[0]), [1 + 0j, -1j * v_metal],
                 rtol=1e-9, atol=1e-11)
arriving = (wave.y[0, -1] + 1j * wave.y[1, -1] * mass / kF_nm) / 2
t_direct = v_metal / (v_semi * abs(arriving) ** 2)
assert abs(t_normal / t_direct - 1) < 1e-3
assert 1 > mean_flat > mean_barrier[0] > mean_barrier[1]

# ---- Linear response at a high current density
current = 1e10                        # A/m^2 = 1 MA/cm^2
drop = current * rho_b
assert drop < 0.01 * EF_eV

rho_cm = rho_b * TO_OHM_CM2
print(f"electron density: {density*1e-6:.1e} cm^-3")
print(f"effective mass: {mass:.2f} m0")
print(f"relative permittivity: {permittivity:.1f}")
print(f"mobility: {mobility*1e4:.0f} cm2/Vs")
print(f"model metal Fermi energy: {metal_fermi_eV:.1f} eV")
print(f"Fermi wavenumber: {kF_nm:.4f} nm^-1")
print(f"Fermi energy, parabolic: {EF_eV:.4f} eV")
print(f"modes per area and spin: {kF_nm**2/(4*pi):.4f} nm^-2")
print(f"conductance quantum 2e^2/h: {2*e**2/h:.5e} S")
print(f"resistance quantum h/2e^2: {h/(2*e**2):.2f} ohm")
print(f"ballistic conductance per area: {1/rho_cm:.4e} S/cm2")
print(f"BOUND rho_b: {rho_cm:.4e} ohm cm2")
print(f"BOUND rho_b, converted: {rho_b*1e12:.5f} ohm um2")
print(f"rho_b at 1e19 cm^-3: {bound(1e25)*TO_OHM_CM2:.3e} ohm cm2")
print(f"rho_b at 1e21 cm^-3: {bound(1e27)*TO_OHM_CM2:.3e} ohm cm2")
print(f"box side for counting: {box*1e9:.0f} nm")
print(f"orbitals filled in box: {pairs}")
print(f"transverse modes counted: {modes_counted}")
print(f"rho from counting: {rho_counted*TO_OHM_CM2:.4e} ohm cm2")
print(f"rho from current derivative: {rho_flux*TO_OHM_CM2:.4e} ohm cm2")
print(f"same with mass 1 m0: {rho_heavy*TO_OHM_CM2:.4e} ohm cm2")
print(f"non-parabolicity: {alpha_eV:.1f} 1/eV")
print(f"Fermi energy, non-parabolic: {mu_kane:.4f} eV")
print(f"rho, non-parabolic: {rho_kane*TO_OHM_CM2:.4e} ohm cm2")
print(f"mass ratio m_l/m_t: {mass_ratio:.2f}")
print(f"rho factor from anisotropy: {rho_aniso/rho_b:.4f}")
print(f"slab 1/T at 6 free paths: {1/t_short:.4f}")
print(f"slab 1/T at 12 free paths: {1/t_long:.4f}")
print(f"bulk slope per free path: {bulk_slope:.4f} rho_b")
print(f"share of one contact, slab: {contact_share:.4f} rho_b")
print(f"extrapolation length q: {extrapolation:.5f} free paths")
print(f"share from 3q/4: {0.75*extrapolation:.4f} rho_b")
print(f"one contact, diffusive layer: {0.75*extrapolation*rho_cm:.3e} ohm cm2")
print(f"mean free path: {free_path*1e9:.2f} nm")
print(f"bulk term of one free path: {bulk_per_path*TO_OHM_CM2:.3e} ohm cm2")
print(f"temperature of use: {temperature:.0f} K")
print(f"thermal energy kT: {kT_eV:.5f} eV")
print(f"rho factor at 300 K: {thermal_factor:.5f}")
print(f"rho factor, expansion: {1+expansion:.5f}")
print(f"flat band, mean transmission: {mean_flat:.4f}")
print(f"flat band, rho: {rho_cm/mean_flat:.3e} ohm cm2")
for b, bend, wd, t in zip(barriers, bends, widths, mean_barrier):
    print(f"barrier {b:.1f} eV, band bending: {bend:.3f} eV")
    print(f"barrier {b:.1f} eV, depletion width: {wd:.2f} nm")
    print(f"barrier {b:.1f} eV, mean transmission: {t:.3e}")
    print(f"barrier {b:.1f} eV, rho: {rho_cm/t:.3e} ohm cm2")
print(f"normal incidence, 0.5 eV, slices: {t_normal:.5f}")
print(f"normal incidence, 0.5 eV, direct: {t_direct:.5f}")
print(f"drop at 1 MA/cm2: {drop*1e3:.4f} mV")
print("done: every assertion held")
```

It prints:

```
electron density: 1.0e+20 cm^-3
effective mass: 0.20 m0
relative permittivity: 9.0
mobility: 100 cm2/Vs
model metal Fermi energy: 5.0 eV
Fermi wavenumber: 1.4360 nm^-1
Fermi energy, parabolic: 0.3928 eV
modes per area and spin: 0.1641 nm^-2
conductance quantum 2e^2/h: 7.74809e-05 S
resistance quantum h/2e^2: 12906.40 ohm
ballistic conductance per area: 1.2714e+09 S/cm2
BOUND rho_b: 7.8656e-10 ohm cm2
BOUND rho_b, converted: 0.07866 ohm um2
rho_b at 1e19 cm^-3: 3.651e-09 ohm cm2
rho_b at 1e21 cm^-3: 1.695e-10 ohm cm2
box side for counting: 200 nm
orbitals filled in box: 400000
transverse modes counted: 6573
rho from counting: 7.8542e-10 ohm cm2
rho from current derivative: 7.8656e-10 ohm cm2
same with mass 1 m0: 7.8656e-10 ohm cm2
non-parabolicity: 0.2 1/eV
Fermi energy, non-parabolic: 0.3660 eV
rho, non-parabolic: 7.8656e-10 ohm cm2
mass ratio m_l/m_t: 1.10
rho factor from anisotropy: 1.0323
slab 1/T at 6 free paths: 5.5649
slab 1/T at 12 free paths: 10.0642
bulk slope per free path: 0.7499 rho_b
share of one contact, slab: 0.5328 rho_b
extrapolation length q: 0.71045 free paths
share from 3q/4: 0.5328 rho_b
one contact, diffusive layer: 4.191e-10 ohm cm2
mean free path: 9.45 nm
bulk term of one free path: 5.899e-10 ohm cm2
temperature of use: 300 K
thermal energy kT: 0.02585 eV
rho factor at 300 K: 1.00360
rho factor, expansion: 1.00356
flat band, mean transmission: 0.7927
flat band, rho: 9.922e-10 ohm cm2
barrier 0.5 eV, band bending: 0.893 eV
barrier 0.5 eV, depletion width: 2.98 nm
barrier 0.5 eV, mean transmission: 6.896e-02
barrier 0.5 eV, rho: 1.141e-08 ohm cm2
barrier 1.0 eV, band bending: 1.393 eV
barrier 1.0 eV, depletion width: 3.72 nm
barrier 1.0 eV, mean transmission: 3.566e-03
barrier 1.0 eV, rho: 2.205e-07 ohm cm2
normal incidence, 0.5 eV, slices: 0.20318
normal incidence, 0.5 eV, direct: 0.20318
drop at 1 MA/cm2: 0.7866 mV
done: every assertion held
```
